# How 1 GPa of Compression Slows Ion Hopping: test program

```python
"""Slowdown of ion hopping under hydrostatic pressure.

Result under test: rate(P)/rate(0) = exp(-P*Vm/kT) to leading order, where
P is pressure, Vm the migration volume (sample volume with the ion at the
saddle minus that with the ion in the well), and kT the thermal energy.
The test model has an ion coordinate x and a fluctuating sample volume V:
  U = Eb*s + B*(V-v)^2/(2*v),  s = sin(pi*x/a)^2,  v = V0 + Vm*s,
with barrier Eb, hop length a, bulk modulus B and relaxed cell volume V0.
Rates come from numerical integration of exp(-(U+P*V)/kT) over x and V.
Internal units: eV, angstrom, GPa for pressure input; rates are in 1/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

# Inputs: rough values for a silver-conducting chalcogenide glass.
temperature = 300.0          # K
pressure = 1.0               # GPa
migration_volume = 10.0      # angstrom^3
barrier = 0.40               # eV
hop_length = 3.0             # angstrom
bulk_modulus = 25.0          # GPa
cell_volume = 1000.0         # angstrom^3
field_MV_cm = 1.0            # MV/cm
film_nm = 20.0               # nm
gruneisen = 1.5
permittivity = 10.0
mass_u = 107.87              # silver atom, atomic mass units

gpa_to_ev = 1e9 * 1e-30 / const.e       # GPa*angstrom^3 in eV
k_ev = const.k / const.e
kT = k_ev * temperature
mass = mass_u * const.atomic_mass
field = field_MV_cm * 1e8               # V/m
force = field * 1e-10                   # eV/angstrom for charge +e


def profile(p_gpa, tilt=0.0, v0=cell_volume):
    """Position density of the ion after summing over sample volume."""
    x = np.linspace(-hop_length, hop_length, 1201)
    s = np.sin(np.pi * x / hop_length)**2
    relaxed = (v0 + migration_volume * s)[:, None]
    volume = np.linspace(v0 - 300, v0 + 300, 601)[None, :]
    elastic = bulk_modulus * (volume - relaxed)**2 / (2 * relaxed)
    energy = (barrier * s - tilt * x)[:, None]
    energy = energy + gpa_to_ev * (elastic + p_gpa * (volume - v0))
    density = trapezoid(np.exp(-energy / kT), volume[0], axis=1)
    return x, density


def hop_rates(p_gpa, tilt=0.0, v0=cell_volume):
    """Forward and backward one-way flux divided by well population."""
    x, density = profile(p_gpa, tilt, v0)
    middle = len(x) // 2
    left = int(np.argmin(density[:middle]))
    right = middle + int(np.argmin(density[middle:]))
    well = trapezoid(density[left:right + 1], x[left:right + 1]) * 1e-10
    speed = np.sqrt(const.k * temperature / (2 * np.pi * mass))
    return speed * density[right] / well, speed * density[left] / well


# Derived formulas.
work = pressure * migration_volume * gpa_to_ev
simple_slowdown = np.exp(work / kT)
barrier_rise = work * (1 - pressure / (2 * bulk_modulus))
soft_slowdown = np.exp(barrier_rise / kT)
stiffening = np.sqrt(1 + barrier_rise / barrier)
formula_slowdown = soft_slowdown / stiffening
curvature = 2 * np.pi**2 * barrier / hop_length**2 * const.e * 1e20
attempt = np.sqrt(curvature / mass) / (2 * np.pi)
formula_rate = attempt * np.exp(-barrier / kT)

# Saddle population relative to the well bottom.
x, density_0 = profile(0.0)
_, density_p = profile(pressure)
centre = len(x) // 2
saddle = int(np.argmin(np.abs(x - hop_length / 2)))
population_ratio = ((density_0[saddle] / density_0[centre])
                    / (density_p[saddle] / density_p[centre]))
assert abs(population_ratio / soft_slowdown - 1) < 1e-6

# Hop rates; 3 percent allows for the well not being exactly harmonic.
rate_0 = hop_rates(0.0)[0]
rate_p = hop_rates(pressure)[0]
slowdown = rate_0 / rate_p
assert abs(rate_0 / formula_rate - 1) < 0.03
assert abs(slowdown / formula_slowdown - 1) < 0.01
assert 0.85 < slowdown / simple_slowdown < 1.0

# Compression work of the whole cell must cancel from the slowdown.
slowdown_big = (hop_rates(0.0, v0=2 * cell_volume)[0]
                / hop_rates(pressure, v0=2 * cell_volume)[0])
assert abs(slowdown_big / slowdown - 1) < 1e-3

# Activation volume from the low-pressure slope of the computed rate.
dp = 0.01
slope = np.log(hop_rates(dp)[0] / hop_rates(-dp)[0]) / (2 * dp)
activation_volume = -kT * slope / gpa_to_ev
formula_activation = migration_volume * (1 - kT / (2 * barrier))
assert abs(activation_volume - formula_activation) < 0.05

# Drift speed from forward minus backward hops in a tilted landscape.
forward_0, backward_0 = hop_rates(0.0, force)
forward_p, backward_p = hop_rates(pressure, force)
drift_0 = hop_length * 1e-10 * (forward_0 - backward_0)
drift_p = hop_length * 1e-10 * (forward_p - backward_p)
field_argument = force * hop_length / (2 * kT)
formula_drift = (2 * hop_length * 1e-10 * formula_rate
                 * np.sinh(field_argument))
assert abs(drift_0 / formula_drift - 1) < 0.03
assert abs((drift_0 / drift_p) / slowdown - 1) < 0.01

# Strong friction: diffusion is inverse to the product of two integrals.
period = np.abs(x) <= hop_length / 2 + 1e-9


def friction_product(density):
    return (trapezoid(density[period], x[period])
            * trapezoid(1 / density[period], x[period]))


friction_slowdown = friction_product(density_p) / friction_product(density_0)
assert abs(friction_slowdown / (soft_slowdown / stiffening**2) - 1) < 0.01

# Sizes of effects left out of the leading estimate.
low_volume = np.exp(0.8 * work / kT)
high_volume = np.exp(1.2 * work / kT)
biaxial = np.exp(2 * work / (3 * kT))
hot_temperature = 358.15
hot_slowdown = np.exp(work / (k_ev * hot_temperature))
heating = gruneisen * temperature * pressure / bulk_modulus
heated_kT = k_ev * (temperature + heating)
heated_slowdown = np.exp((barrier + work) / heated_kT - barrier / kT)
short_hop = 1 - pressure / (3 * bulk_modulus)
hop_drift_factor = (short_hop * np.sinh(field_argument * short_hop)
                    / np.sinh(field_argument))


def quantum_factor(frequency):
    half = const.h * frequency / (2 * const.k * temperature)
    return np.sinh(half) / np.sin(half)


quantum_0 = quantum_factor(attempt)
quantum_p = quantum_factor(attempt * stiffening)
field_pressure = 0.5 * permittivity * const.epsilon_0 * field**2 / 1e6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("pressure", pressure, "GPa")
show("migration volume", migration_volume, "angstrom^3")
show("migration volume per mole",
     migration_volume * 1e-24 * const.N_A, "cm^3/mol")
show("barrier at zero pressure", barrier, "eV")
show("hop length", hop_length / 10, "nm")
show("bulk modulus", bulk_modulus, "GPa")
show("model cell volume", cell_volume, "angstrom^3")
show("silver mass", mass_u, "u", 5)
show("field", field_MV_cm, "MV/cm")
show("film thickness", film_nm, "nm")
show("Gruneisen parameter", gruneisen)
show("relative permittivity", permittivity)
show("1 GPa angstrom^3", gpa_to_ev, "eV")
show("work P*Vm", work * const.e, "J")
show("work P*Vm", work, "eV")
show("thermal energy kT", const.k * temperature, "J")
show("thermal energy kT", kT, "eV")
show("exponent P*Vm/kT", work / kT)
show("leading slowdown", simple_slowdown)
show("leading rate ratio", 1 / simple_slowdown)
show("barrier rise with compressibility", barrier_rise, "eV")
show("slowdown with compressibility only", soft_slowdown)
show("attempt frequency increase factor", stiffening)
show("slowdown formula with both corrections", formula_slowdown)
show("slowdown by integration", slowdown)
show("slowdown by integration, doubled cell", slowdown_big)
show("activation volume by integration", activation_volume, "angstrom^3")
show("activation volume by formula", formula_activation, "angstrom^3")
show("attempt frequency", attempt / 1e12, "THz")
show("hop rate by formula, zero pressure", formula_rate, "1/s")
show("hop rate by integration, zero pressure", rate_0, "1/s")
show("hop rate by integration, under pressure", rate_p, "1/s")
show("field argument qFa/2kT", field_argument)
show("drift speed by formula, zero pressure", formula_drift * 1e3, "mm/s")
show("drift speed by integration, zero pressure", drift_0 * 1e3, "mm/s")
show("drift speed by integration, under pressure", drift_p * 1e3, "mm/s")
show("drift slowdown by integration", drift_0 / drift_p)
show("film crossing time, zero pressure", film_nm * 1e-6 / drift_0, "ms")
show("film crossing time, under pressure", film_nm * 1e-6 / drift_p, "ms")
show("slowdown in strong friction", friction_slowdown)
show("leading slowdown, Vm 20 percent smaller", low_volume)
show("leading slowdown, Vm 20 percent larger", high_volume)
show("leading slowdown, 1 GPa biaxial stress", biaxial)
show("temperature of hot use", hot_temperature, "K", 5)
show("leading slowdown in hot use", hot_slowdown)
show("heating if compressed without heat loss", heating, "K")
show("slowdown while still heated", heated_slowdown)
show("drift factor from shorter hops", hop_drift_factor)
show("quantum rate factor, zero pressure", quantum_0, "", 5)
show("quantum rate factor, under pressure", quantum_p, "", 5)
show("pressure scale of the field", field_pressure, "MPa")
print("finished without a failed check")
```

Printed output:

```
temperature: 300 K
pressure: 1 GPa
migration volume: 10 angstrom^3
migration volume per mole: 6.022 cm^3/mol
barrier at zero pressure: 0.4 eV
hop length: 0.3 nm
bulk modulus: 25 GPa
model cell volume: 1000 angstrom^3
silver mass: 107.87 u
field: 1 MV/cm
film thickness: 20 nm
Gruneisen parameter: 1.5
relative permittivity: 10
1 GPa angstrom^3: 0.006242 eV
work P*Vm: 1e-20 J
work P*Vm: 0.06242 eV
thermal energy kT: 4.142e-21 J
thermal energy kT: 0.02585 eV
exponent P*Vm/kT: 2.414
leading slowdown: 11.18
leading rate ratio: 0.08943
barrier rise with compressibility: 0.06117 eV
slowdown with compressibility only: 10.66
attempt frequency increase factor: 1.074
slowdown formula with both corrections: 9.923
slowdown by integration: 9.899
slowdown by integration, doubled cell: 9.899
activation volume by integration: 9.665 angstrom^3
activation volume by formula: 9.677 angstrom^3
attempt frequency: 1.41 THz
hop rate by formula, zero pressure: 2.688e+05 1/s
hop rate by integration, zero pressure: 2.655e+05 1/s
hop rate by integration, under pressure: 2.682e+04 1/s
field argument qFa/2kT: 0.5802
drift speed by formula, zero pressure: 0.09893 mm/s
drift speed by integration, zero pressure: 0.09725 mm/s
drift speed by integration, under pressure: 0.00983 mm/s
drift slowdown by integration: 9.893
film crossing time, zero pressure: 0.2057 ms
film crossing time, under pressure: 2.035 ms
slowdown in strong friction: 9.196
leading slowdown, Vm 20 percent smaller: 6.9
leading slowdown, Vm 20 percent larger: 18.12
leading slowdown, 1 GPa biaxial stress: 5.001
temperature of hot use: 358.15 K
leading slowdown in hot use: 7.556
heating if compressed without heat loss: 18 K
slowdown while still heated: 4.063
drift factor from shorter hops: 0.9721
quantum rate factor, zero pressure: 1.0042
quantum rate factor, under pressure: 1.0049
pressure scale of the field: 0.4427 MPa
finished without a failed check
```
